# First-Order Intervalley Scattering and Its Nonzero In-Scattering Term: a numerical check

```python
"""First-order intervalley scattering: coupling energy per displacement D1*|q|,
q = k' - k with both wavevectors measured from their own valley minima.
Result under test, for final energy Ef = E + s*hw (s=+1 absorb, s=-1 emit):
  rate = Z sqrt(2) m^(5/2) D1^2 n (E+Ef) sqrt(Ef) / (pi rho omega hbar^5)
and a nonzero in-scattering term, which leads to the ladder equation
  sum_s [ rate_s(E) tau(E) + inflow_s(E) tau(E+s*hw) ] = 1,
  inflow_s = (2/3) rate_s Ef/(E+Ef).
n: phonon factor (N or N+1), rho: mass density, Z: number of final valleys,
m: density-of-states mass of one valley, tau: velocity relaxation function.
All internal quantities are in SI units."""
import numpy as np
from scipy import constants as const
from scipy.linalg import solve_banded

hbar, kB, e, m0 = const.hbar, const.k, const.e, const.m_e
pi = np.pi
meV = 1e-3 * e

# Rough silicon-like inputs
m_long, m_trans = 0.92, 0.19
m_rel = (m_long * m_trans**2) ** (1 / 3)
m = m_rel * m0
rho = 2330.0
D1 = 4.0 * e
Z = 4
hw = 19.0 * meV
T_room, T_cold = 300.0, 77.0


def phonon_factor(s, T, phonon):
    N = 1 / np.expm1(phonon / (kB * T))
    return N if s > 0 else N + 1


def dos(E):
    """States per energy and volume, one spin, one valley."""
    return m**1.5 * np.sqrt(2 * np.maximum(E, 0)) / (2 * pi**2 * hbar**3)


def rate(E, s, T=T_room, phonon=hw):
    Ef = np.maximum(E + s * phonon, 0)
    omega = phonon / hbar
    pref = Z * np.sqrt(2) * m**2.5 * D1**2 / (pi * rho * omega * hbar**5)
    return pref * phonon_factor(s, T, phonon) * (E + Ef) * np.sqrt(Ef)


def inflow(E, s, T=T_room, phonon=hw):
    Ef = np.maximum(E + s * phonon, 0)
    return 2 / 3 * rate(E, s, T, phonon) * Ef / (E + Ef)


def shell_states(E_shell, masses):
    """Plain k grid with a narrow Gaussian for the energy delta function."""
    masses = np.asarray(masses) * m0
    width = 0.03 * E_shell
    k_axis = np.sqrt(2 * masses * E_shell) / hbar
    step = 0.02 * k_axis.min()
    axes = [np.arange(-1.1 * ka, 1.1 * ka + step, step) + 0.37 * step
            for ka in k_axis]
    kx, ky, kz = np.meshgrid(*axes, indexing="ij", sparse=True)
    energy = hbar**2 / 2 * (kx**2 / masses[0] + ky**2 / masses[1]
                            + kz**2 / masses[2])
    index = np.nonzero(np.abs(energy - E_shell) < 6 * width)
    k = np.array([axes[a][index[a]] for a in range(3)])
    x = (energy[index] - E_shell) / width
    weight = np.exp(-x**2 / 2) / (np.sqrt(2 * pi) * width)
    return k, weight * step**3 / (8 * pi**3)


# Test 1: rates and vector moments from explicit sums over final states
E_test = 60 * meV
k_len = np.sqrt(2 * m * E_test) / hbar
k_dir = np.array([0.36, 0.48, 0.80])
k_in = k_len * k_dir
pol = np.array([2.0, -1.0, 2.0]) / 3
worst_sum = 0.0
for s in (1, -1):
    Ef = E_test + s * hw
    kf = np.sqrt(2 * m * Ef) / hbar
    k_out, w = shell_states(Ef, [m_rel] * 3)
    unit_out = k_out / np.sqrt((k_out**2).sum(axis=0))
    q = k_out - k_in[:, None]
    q2 = (q**2).sum(axis=0)
    amplitude2 = hbar / (2 * rho * hw / hbar) * phonon_factor(s, T_room, hw)
    golden = Z * 2 * pi / hbar * amplitude2 * D1**2
    total = golden * np.sum(w * q2)
    moment = golden * (unit_out * (w * q2)).sum(axis=1)
    expected = -inflow(E_test, s) * k_len / kf * k_dir
    err_out = abs(total / rate(E_test, s) - 1)
    err_in = np.linalg.norm(moment - expected) / np.linalg.norm(expected)
    worst_sum = max(worst_sum, err_out, err_in)
    # One polarization form (pol.q)^2 also has a nonzero vector moment
    form = (pol @ q) ** 2
    mean_form = np.sum(w * form) / w.sum()
    vector_form = (unit_out * (w * form)).sum(axis=1) / w.sum()
    expected_form = -2 / 3 * kf * (pol @ k_in) * pol
    assert abs(mean_form / ((pol @ k_in)**2 + kf**2 / 3) - 1) < 4e-3
    assert np.linalg.norm(vector_form - expected_form) < 4e-3 * kf**2
    # Constant coupling and coupling to k' alone have no vector moment
    for isotropic in (np.ones_like(w), (k_out**2).sum(axis=0) / kf**2):
        vector = (unit_out * (w * isotropic)).sum(axis=1) / w.sum()
        assert np.linalg.norm(vector) < 2e-3
assert worst_sum < 4e-3


def solve_ladder(T, phonon=hw, with_inflow=True, other=None, points=40):
    """Thermal mean of tau, and the lowest value of (out rate)*tau."""
    kT = kB * T
    levels = int(30 * kT / phonon) + 3
    x, gw = np.polynomial.legendre.leggauss(points)
    u = (x + 1) / 2
    top = bottom = 0.0
    lowest = (np.inf, 0.0)
    for ui, wi in zip(u, gw):
        E = phonon * (ui**2 + np.arange(levels))
        out = rate(E, 1, T, phonon) + rate(E, -1, T, phonon)
        if other is not None:
            out = out + other(E, T)
        bands = np.zeros((3, levels))
        bands[1] = out
        if with_inflow:
            bands[0, 1:] = inflow(E, 1, T, phonon)[:-1]
            bands[2, :-1] = inflow(E, -1, T, phonon)[1:]
        tau = solve_banded((1, 1), bands, np.ones(levels))
        thermal = wi * ui * (E / kT) ** 1.5 * np.exp(-E / kT)
        top += np.sum(thermal * tau)
        bottom += np.sum(thermal)
        j = np.argmin(out * tau)
        if out[j] * tau[j] < lowest[0]:
            lowest = (out[j] * tau[j], E[j])
    return top / bottom, lowest


# Test 2: ladder solution against a random walk of scattering events
rng = np.random.default_rng(7)


def random_walk_tau(T, walkers=300000, events=8):
    """Time integral of the velocity correlation; p has length sqrt(E)."""
    kT = kB * T
    p = rng.normal(size=(walkers, 3)) * np.sqrt(kT / 2)
    start = p.copy()
    path = np.zeros_like(p)
    for _ in range(events + 1):
        E = (p**2).sum(axis=1)
        absorb, emit = rate(E, 1, T), rate(E, -1, T)
        path += p / (absorb + emit)[:, None]
        up = rng.random(walkers) * (absorb + emit) < absorb
        Ef = np.maximum(E + np.where(up, hw, -hw), 0)
        new = np.zeros_like(p)
        pending = np.arange(walkers)
        while pending.size:
            d = rng.normal(size=(pending.size, 3))
            d *= np.sqrt(Ef[pending] / (d**2).sum(axis=1))[:, None]
            transfer2 = ((d - p[pending]) ** 2).sum(axis=1)
            bound = (np.sqrt(E[pending]) + np.sqrt(Ef[pending])) ** 2
            ok = rng.random(pending.size) * bound < transfer2
            new[pending[ok]] = d[ok]
            pending = pending[~ok]
        p = new
    sample = (start * path).sum(axis=1) * 2 / (3 * kT)
    return sample.mean(), sample.std() / np.sqrt(walkers)


results = {}
for T in (T_room, T_cold):
    tau_full, low = solve_ladder(T)
    tau_out, _ = solve_ladder(T, with_inflow=False)
    tau_walk, error = random_walk_tau(T)
    assert error < 0.015 * tau_full
    assert abs(tau_walk - tau_full) < 4.5 * error
    results[T] = (tau_full, tau_out, tau_walk, error, low)
assert results[T_room][4][0] > 0
assert results[T_cold][4][0] < 0
# The room-temperature walk must also exclude the answer without inflow
assert results[T_room][1] - results[T_room][2] > 5 * results[T_room][3]

# Test 3: small phonon energy gives the mobility factor 3/4
tiny = 0.002 * kB * T_room
quasi = (solve_ladder(T_room, tiny, points=12)[0]
         / solve_ladder(T_room, tiny, with_inflow=False, points=12)[0])
assert abs(quasi - 0.75) < 0.005

# Test 4 and estimate: ellipsoidal valleys, quasielastic, constant tau
masses = np.array([m_long, m_trans, m_trans])
mean_mass = masses.mean()
E_shell = 40 * meV
k, w = shell_states(E_shell, masses)
k2 = (k**2).sum(axis=0)
unit = 2 * m0 * E_shell / hbar**2
coefficients = []
for a in (0, 1):
    out_c = (2 * masses[a] + masses.sum()) / 5 + mean_mass
    in_c = 2 / 3 * masses[a]
    v = hbar * k[a] / (masses[a] * m0)
    v2 = np.sum(w * v**2)
    out_sum = np.sum(w * k2 * v**2) / v2 + np.sum(w * k2) / w.sum()
    in_sum = 2 * np.sum(w * k[a] * v) ** 2 / (v2 * w.sum())
    assert abs(out_sum / unit / out_c - 1) < 5e-3
    assert abs(in_sum / unit / in_c - 1) < 5e-3
    coefficients.append((out_c, in_c))
(out_L, in_L), (out_T, in_T) = coefficients
tau_L, tau_T = np.linalg.solve([[out_L, in_L],
                                [in_T / 2, out_T + in_T / 2]], [1, 1])
aniso_factor = ((tau_L / m_long + 2 * tau_T / m_trans)
                / (1 / (out_L * m_long) + 2 / (out_T * m_trans)))

# Competing mechanisms, rough silicon-like values
Xi, sound = 9.0 * e, 9000.0
D0, hw0 = 1e11 * e, 62.0 * meV


def acoustic(E, T):
    return 2 * pi * Xi**2 * kB * T * dos(E) / (hbar * rho * sound**2)


def zero_order(E, T):
    pref = pi * D0**2 / (rho * hw0 / hbar)
    return pref * sum(phonon_factor(s, T, hw0) * dos(E + s * hw0)
                      for s in (1, -1))


def others(E, T):
    return acoustic(E, T) + zero_order(E, T)


def mobility(tau):
    return e * tau / m * 1e4


mixed_full = solve_ladder(T_room, other=others, points=80)[0]
mixed_out = solve_ladder(T_room, with_inflow=False, other=others,
                         points=80)[0]

kT = kB * T_room
E = 1.5 * kT
k_i = np.sqrt(2 * m * E) / hbar
print(f"Inputs: m = {m_rel:.4f} m0, density = {rho/1000:.2f} g/cm3")
print(f"Inputs: D1 = {D1/e:.1f} eV, phonon = {hw/meV:.1f} meV, Z = {Z}")
print(f"Temperatures = {T_room:.0f} K and {T_cold:.0f} K")
print(f"kT at 300 K = {kT/meV:.2f} meV; E = 1.5 kT = {E/meV:.2f} meV")
print(f"Phonon number N: {phonon_factor(1, T_room, hw):.4f} at 300 K, "
      f"{phonon_factor(1, T_cold, hw):.4f} at 77 K")
print(f"Initial k = {k_i*1e-9:.4f} 1/nm")
for s, name in ((1, "Absorption"), (-1, "Emission")):
    Ef = E + s * hw
    kf = np.sqrt(2 * m * Ef) / hbar
    cosine = -2 * k_i * kf / (3 * (k_i**2 + kf**2))
    print(f"{name}: final E = {Ef/meV:.2f} meV, k' = {kf*1e-9:.4f} 1/nm")
    print(f"{name}: final density of states = "
          f"{dos(Ef)*e*1e-6:.3e} 1/(eV cm3)")
    print(f"{name}: rate = {rate(E, s)*1e-12:.5f} 1/ps, "
          f"S = {inflow(E, s)*1e-12:.5f} 1/ps")
    print(f"{name}: mean cosine = {cosine:.4f}")
first = rate(E, 1) + rate(E, -1)
print(f"Total first-order rate at 1.5 kT = {first*1e-12:.5f} 1/ps")
print(f"Largest relative error, state sums = {worst_sum:.1e}")
for T in (T_room, T_cold):
    full, out, walk, error, low = results[T]
    print(f"{T:.0f} K: mean tau with in-term = {full*1e12:.3f} ps, "
          f"without = {out*1e12:.3f} ps")
    print(f"{T:.0f} K: random walk = {walk*1e12:.3f} "
          f"+- {error*1e12:.3f} ps")
    print(f"{T:.0f} K: mobility, this mechanism alone, with in-term = "
          f"{mobility(full):.0f} cm2/Vs")
    print(f"{T:.0f} K: same without in-term = {mobility(out):.0f} cm2/Vs, "
          f"ratio = {full/out:.4f}")
    print(f"{T:.0f} K: lowest (out rate)*tau = {low[0]:.3f} "
          f"at {low[1]/meV:.1f} meV")
print(f"Small-phonon mobility ratio (phonon = 0.002 kT) = {quasi:.4f}")

print(f"Competitor inputs: acoustic {Xi/e:.0f} eV, {sound/1000:.0f} km/s; "
      f"zero-order {D0/e/100:.0e} eV/cm, {hw0/meV:.0f} meV, 1 valley")
for energy in (E, 0.3 * e):
    f = rate(energy, 1) + rate(energy, -1)
    print(f"At {energy/meV:.1f} meV: first-order {f*1e-12:.4f}, acoustic "
          f"{acoustic(energy, T_room)*1e-12:.3f}, zero-order "
          f"{zero_order(energy, T_room)*1e-12:.3f} 1/ps")
print(f"Mobility with all three at 300 K = {mobility(mixed_full):.1f} cm2/Vs")
print(f"In-term lowers that mobility by "
      f"{100*(1-mixed_full/mixed_out):.3f} percent")
print(f"Masses: long {m_long:.2f}, trans {m_trans:.2f}, "
      f"mean {mean_mass:.4f} m0")
print(f"Anisotropy: shell-mean rate factor = {mean_mass/m_rel:.3f}")
print(f"Anisotropy: quasielastic in-term mobility factor = "
      f"{aniso_factor:.3f} (constant-tau estimate)")

alpha = 0.5 / e


def gamma(x):
    return x * (1 + alpha * x)


nonpar = 0.0
for s in (1, -1):
    Ef = E + s * hw
    nonpar += (rate(E, s) * (gamma(E) + gamma(Ef)) / (E + Ef)
               * np.sqrt(gamma(Ef) / Ef) * (1 + 2 * alpha * Ef))
print(f"Nonparabolicity {alpha*e:.1f} 1/eV: rate rises by "
      f"{100*(nonpar/first-1):.1f} percent at 1.5 kT")
q_rms = np.sqrt(k_i**2 + 2 * m * (E + hw) / hbar**2)
slope, lattice = 5000.0, 0.543e-9
print(f"Rms q, absorption, final directions weighted equally = {q_rms*1e-9:.3f} 1/nm; q a/(2 pi) = "
      f"{q_rms*lattice/(2*pi):.3f} (a = {lattice*1e9:.3f} nm)")
print(f"Phonon energy spread at this rms q for slope {slope/1000:.0f} km/s = "
      f"{hbar*slope*q_rms/meV:.2f} meV")
density = 1e22
Nc = 6 * 2 * (m * kT / (2 * pi * hbar**2)) ** 1.5
print(f"Band-edge occupation at {density*1e-6:.0e} 1/cm3 = "
      f"{density/Nc:.1e}")
total_rate = first + others(E, T_room)
print(f"Collision broadening hbar*(total rate)/kT = "
      f"{hbar*total_rate/kT:.3f}")
speed = hbar * k_i / m
print(f"Field giving kT per mean free path, all three mechanisms = "
      f"{kT*total_rate/(e*speed)*1e-5:.2f} kV/cm")
print("OK")
```

It prints:

```
Inputs: m = 0.3214 m0, density = 2.33 g/cm3
Inputs: D1 = 4.0 eV, phonon = 19.0 meV, Z = 4
Temperatures = 300 K and 77 K
kT at 300 K = 25.85 meV; E = 1.5 kT = 38.78 meV
Phonon number N: 0.9213 at 300 K, 0.0605 at 77 K
Initial k = 0.5720 1/nm
Absorption: final E = 57.78 meV, k' = 0.6982 1/nm
Absorption: final density of states = 1.492e+20 1/(eV cm3)
Absorption: rate = 0.05364 1/ps, S = 0.02140 1/ps
Absorption: mean cosine = -0.3268
Emission: final E = 19.78 meV, k' = 0.4085 1/nm
Emission: final density of states = 8.730e+19 1/(eV cm3)
Emission: rate = 0.03969 1/ps, S = 0.00894 1/ps
Emission: mean cosine = -0.3153
Total first-order rate at 1.5 kT = 0.09332 1/ps
Largest relative error, state sums = 1.4e-04
300 K: mean tau with in-term = 9.742 ps, without = 12.033 ps
300 K: random walk = 9.750 +- 0.027 ps
300 K: mobility, this mechanism alone, with in-term = 53303 cm2/Vs
300 K: same without in-term = 65841 cm2/Vs, ratio = 0.8096
300 K: lowest (out rate)*tau = 0.607 at 38.0 meV
77 K: mean tau with in-term = 716.750 ps, without = 734.362 ps
77 K: random walk = 716.398 +- 1.855 ps
77 K: mobility, this mechanism alone, with in-term = 3921845 cm2/Vs
77 K: same without in-term = 4018213 cm2/Vs, ratio = 0.9760
77 K: lowest (out rate)*tau = -1.969 at 38.0 meV
Small-phonon mobility ratio (phonon = 0.002 kT) = 0.7502
Competitor inputs: acoustic 9 eV, 9 km/s; zero-order 1e+09 eV/cm, 62 meV, 1 valley
At 38.8 meV: first-order 0.0933, acoustic 2.074, zero-order 0.452 1/ps
At 300.0 meV: first-order 2.2922, acoustic 5.769, zero-order 8.495 1/ps
Mobility with all three at 300 K = 1653.9 cm2/Vs
In-term lowers that mobility by 1.125 percent
Masses: long 0.92, trans 0.19, mean 0.4333 m0
Anisotropy: shell-mean rate factor = 1.348
Anisotropy: quasielastic in-term mobility factor = 0.865 (constant-tau estimate)
Nonparabolicity 0.5 1/eV: rate rises by 7.5 percent at 1.5 kT
Rms q, absorption, final directions weighted equally = 0.903 1/nm; q a/(2 pi) = 0.078 (a = 0.543 nm)
Phonon energy spread at this rms q for slope 5 km/s = 2.97 meV
Band-edge occupation at 1e+16 1/cm3 = 3.6e-04
Collision broadening hbar*(total rate)/kT = 0.067
Field giving kT per mean free path, all three mechanisms = 3.29 kV/cm
OK
```
